# Why the hopping sign selects singlet or triplet on a triangle: a program that tests the result

```python
# Result under test: two electrons on a triangle, H = -t sum(c+_i c_j + h.c.),
# without double occupation, have a singlet ground state for t > 0 and a
# triplet ground state for t < 0, with E_triplet - E_singlet = t.
# Symbols: t hopping, U on-site repulsion, V repulsion between sites,
# phi phase gathered by an electron around the triangle, beta inverse
# temperature, relaxation = lattice energy gained by a hole held on one site.
# All levels come from diagonalization in the full 64-state Fock space.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize
from scipy.special import iv

# ---------- Fock space: mode = 2*site + spin (0 up, 1 down) ----------
identity, parity = np.eye(2), np.diag([1.0, -1.0])
lower = np.array([[0.0, 1.0], [0.0, 0.0]])


def annihilator(mode):
    result = np.eye(1)
    for k in range(6):
        factor = parity if k < mode else (lower if k == mode else identity)
        result = np.kron(result, factor)
    return result


c = [annihilator(k) for k in range(6)]
number = [c[2*i].T @ c[2*i] + c[2*i+1].T @ c[2*i+1] for i in range(3)]
double = sum(c[2*i].T @ c[2*i] @ c[2*i+1].T @ c[2*i+1] for i in range(3))
pairs = sum(number[i] @ number[(i+1) % 3] for i in range(3))
forward = [sum(c[2*((i+1) % 3)+s].T @ c[2*i+s] for s in (0, 1))
           for i in range(3)]
spin_plus = sum(c[2*i].T @ c[2*i+1] for i in range(3))
spin_z = 0.5*sum(c[2*i].T @ c[2*i] - c[2*i+1].T @ c[2*i+1] for i in range(3))
spin_squared = spin_plus.T @ spin_plus + spin_z @ spin_z + spin_z
total_number = np.diag(sum(number))


def spin_basis(electrons, spin, forbid_double=False):
    """States with the given total spin and the highest spin projection."""
    keep = np.abs(total_number - electrons) < 1e-9
    if forbid_double:
        keep &= np.diag(double) < 1e-9
    index = np.where(keep)[0]
    label = (spin_squared + 0.1*spin_z)[np.ix_(index, index)]
    values, vectors = np.linalg.eigh(label)
    chosen = np.abs(values - spin*(spin+1) - 0.1*spin) < 1e-8
    basis = np.zeros((64, chosen.sum()))
    basis[index] = vectors[:, chosen]
    return basis


def hamiltonian(hops, site=(0, 0, 0), U=0.0, V=0.0):
    hopping = -sum(h*f for h, f in zip(hops, forward))
    return (hopping + hopping.conj().T + U*double + V*pairs
            + sum(e*n for e, n in zip(site, number)))


def levels(basis, H):
    return np.linalg.eigvalsh(basis.T @ H @ basis)


S_inf, T_inf = spin_basis(2, 0, True), spin_basis(2, 1, True)
S_two, T_two = spin_basis(2, 0), spin_basis(2, 1)
S_four, T_four = spin_basis(4, 0), spin_basis(4, 1)
assert [b.shape[1] for b in (S_inf, T_inf, S_two, T_two)] == [3, 3, 6, 3]


def gap(H, singlets=S_two, triplets=T_two):
    return levels(triplets, H)[0] - levels(singlets, H)[0]


# ---------- infinite repulsion: ring levels, flux, path sums ----------
for t in (1.0, -1.0):
    for phi in (0.0, 0.4, 1.1, np.pi/2, 2.3, np.pi):
        H = hamiltonian([t*np.exp(1j*phi/3)]*3)
        singlet, triplet = levels(S_inf, H), levels(T_inf, H)
        for found, ms in ((singlet, (0, 2, 4)), (triplet, (1, 3, 5))):
            ring = sorted(-2*t*np.cos((np.pi*m + phi)/3) for m in ms)
            assert np.allclose(found, ring, atol=1e-10)
        for power in (1, 2):
            assert abs(np.sum(singlet**power) - np.sum(triplet**power)) < 1e-9
        third = np.sum(singlet**3) - np.sum(triplet**3)
        assert abs(third + 12*t**3*np.cos(phi)) < 1e-9
        for beta in (0.7, 1.8):
            direct = np.sum(np.exp(-beta*singlet)) - np.sum(np.exp(-beta*triplet))
            paths = 12*sum(iv(3*n, 2*beta*t)*np.cos(n*phi)
                           for n in range(1, 14, 2))
            assert abs(direct - paths) < 1e-8
    assert abs(gap(hamiltonian([t]*3), S_inf, T_inf) - t) < 1e-10
H_quarter = hamiltonian([np.exp(1j*np.pi/6)]*3)
assert np.allclose(levels(S_inf, H_quarter), levels(T_inf, H_quarter))

# ---------- unequal triangles, and the control with one bond cut ----------
rng = np.random.default_rng(4)
trials = 300
for _ in range(trials):
    hops = rng.uniform(0.3, 1.5, 3)*rng.choice([-1, 1], 3)
    site = rng.uniform(-1.5, 1.5, 3)
    difference = gap(hamiltonian(hops, site), S_inf, T_inf)
    assert difference*np.prod(hops) > 0
    cut = hamiltonian([hops[0], hops[1], 0.0], site)
    assert np.allclose(levels(S_inf, cut), levels(T_inf, cut), atol=1e-10)


# ---------- finite repulsion and four electrons ----------
def singlet_formula(t, u):
    if t > 0:
        return (u - 2*t - np.sqrt((u + 2*t)**2 + 32*t*t))/2
    return (u + t - np.sqrt((u - t)**2 + 8*t*t))/2


for t in (1.0, -1.0):
    for u in np.logspace(-2, 4, 25):
        V = 0.37
        H = hamiltonian([t]*3, U=u+V, V=V)
        assert abs(levels(S_two, H)[0] - V - singlet_formula(t, u)) < 1e-8
        assert abs(levels(T_two, H)[0] - V - min(-t, 2*t)) < 1e-8
        assert gap(H)*t > 0
        reversed_H = hamiltonian([-t]*3, U=u+V, V=V)
        assert abs(gap(H, S_four, T_four) - gap(reversed_H)) < 1e-7


# ---------- one site raised: superexchange against loop exchange ----------
def detuned_formula(t, u, delta):
    return 4*t*t/u + 4*t**3/delta**2 + 8*t**3/(delta*u)


for t in (0.002, -0.002):
    exact = gap(hamiltonian([t]*3, (0, 0, 1.0), U=3.0))
    third_order = 4*t**3 + 8*t**3/3
    assert abs(exact - detuned_formula(t, 3.0, 1.0)) < 0.05*abs(third_order)

# ---------- example: dangling bonds at Si(111)/SiO2, energies in eV ----------
lattice_nm, eps_si, eps_oxide = 0.543, 11.7, 3.9
U, hop = 0.60, 0.020
edge_nm = 2*lattice_nm/np.sqrt(2)
eps_mean = (eps_si + eps_oxide)/2
coulomb = const.e/(4*np.pi*const.epsilon_0*eps_mean*1e-9)
V = coulomb/edge_nm
u = U - V
k_B = const.k/const.e


def example(t, site=(0, 0, 0)):
    return hamiltonian([t]*3, site, U, V)


def triplet_weight(t, kelvin):
    s, tr = levels(S_two, example(t)), levels(T_two, example(t))
    base = min(s[0], tr[0])
    ws = np.sum(np.exp(-(s - base)/(k_B*kelvin)))
    wt = 3*np.sum(np.exp(-(tr - base)/(k_B*kelvin)))
    return wt/(ws + wt)


critical = brentq(lambda d: gap(example(-hop, (0, 0, d))), 0.02, 0.30)
critical_estimate = hop + np.sqrt(hop**2 + hop*u)

# a positive oxide charge in the plane, 2 nm from the centre, facing a corner
charge_nm = 2.0
angles = np.array([0, 2*np.pi/3, 4*np.pi/3])
corners = edge_nm/np.sqrt(3)*np.column_stack([np.cos(angles), np.sin(angles)])
site_charge = -coulomb/np.linalg.norm(corners - [charge_nm, 0.0], axis=1)
area = np.sqrt(3)/4*(edge_nm*1e-9)**2
field = const.h/(4*const.e)/area


# classical lattice: a hole on site i gains -x_i, at elastic cost x_i^2/(4*relaxation)
def relaxed(basis, t, relaxation):
    def energy(x):
        return (levels(basis, example(t, x))[0] - np.sum(x)
                + np.sum(x**2)/(4*relaxation))
    starts = ([0, 0, 1], [0.5, 0.5, 0.02], [0.34, 0.33, 0.33])
    runs = [minimize(energy, 2*relaxation*np.array(s), method="BFGS")
            for s in starts]
    best = min(runs, key=lambda r: r.fun)
    return best.fun, np.ptp(best.x)


def relaxed_gap(t, relaxation):
    return relaxed(T_two, t, relaxation)[0] - relaxed(S_two, t, relaxation)[0]


weak, strong = 0.02, 0.10
assert abs(relaxed(T_two, 0.0, strong)[0] - (V - strong)) < 1e-6
weak_gaps = [relaxed_gap(s*hop, weak) for s in (1, -1)]
strong_gaps = [relaxed_gap(s*hop, strong) for s in (1, -1)]
assert weak_gaps[0] > 0 > weak_gaps[1]
assert min(strong_gaps) > 0
threshold = brentq(lambda r: relaxed_gap(-hop, r), weak, strong, xtol=1e-5)

# ---------- output ----------
print("Infinite repulsion, levels in units of |t|")
for t in (1.0, -1.0):
    H = hamiltonian([t]*3)
    print(f" t={t:+.0f} singlets:", np.round(levels(S_inf, H), 4) + 0.0)
    print(f" t={t:+.0f} triplets:", np.round(levels(T_inf, H), 4) + 0.0)
    m3 = np.sum(levels(S_inf, H)**3) - np.sum(levels(T_inf, H)**3)
    print(f" t={t:+.0f} third-moment difference: {m3:+.3f} |t|^3")
print(f" phi=pi/2 lowest singlet: {levels(S_inf, H_quarter)[0]:.4f} |t|")
print(f" phi=pi/2 lowest triplet: {levels(T_inf, H_quarter)[0]:.4f} |t|")
print(f" random unequal triangles tested: {trials}")
print("Example inputs")
print(f" lattice constant: {lattice_nm:.3f} nm")
print(f" permittivities Si, SiO2, mean: {eps_si}, {eps_oxide}, {eps_mean:.1f}")
print(f" triangle edge: {edge_nm:.3f} nm")
print(f" U: {U:.3f} eV   V: {V:.3f} eV   U-V: {u:.3f} eV")
print(f" |t|: {1e3*hop:.1f} meV   (U-V)/|t|: {u/hop:.1f}")
print("Rigid triangle, E_triplet - E_singlet")
for t in (hop, -hop):
    H = example(t)
    print(f" t={1e3*t:+.0f} meV, infinite U: "
          f"{1e3*gap(H, S_inf, T_inf):+.2f} meV")
    print(f" t={1e3*t:+.0f} meV, finite U: {1e3*gap(H):+.2f} meV")
    print(f"   lowest singlet minus V: {1e3*(levels(S_two, H)[0]-V):.2f} meV")
    print(f"   lowest triplet minus V: {1e3*(levels(T_two, H)[0]-V):.2f} meV")
    print(f"   four electrons, gap: {1e3*gap(H, S_four, T_four):+.2f} meV")
    for kelvin in (4.2, 77, 300):
        print(f"   triplet weight at {kelvin} K: {triplet_weight(t, kelvin):.4f}")
print(f" thermal energy at 300 K: {1e3*k_B*300:.2f} meV")
print("Neglected effects")
print(f" raising of one site that ends the triplet: {1e3*critical:.1f} meV")
print(f" same from the third-order formula: {1e3*critical_estimate:.1f} meV")
print(f" oxide charge distance: {charge_nm:.1f} nm")
print(f" site-energy spread from it: {1e3*np.ptp(site_charge):.1f} meV")
for t in (hop, -hop):
    print(f" gap with it, t={1e3*t:+.0f} meV: "
          f"{1e3*gap(example(t, site_charge)):+.2f} meV")
print(f" field for phi=pi/2: {field:.0f} T")
for name, value, gaps in (("weak", weak, weak_gaps),
                          ("strong", strong, strong_gaps)):
    print(f" {name} relaxation energy: {1e3*value:.0f} meV")
    print(f"   relaxed gap, t>0: {1e3*gaps[0]:+.2f} meV")
    print(f"   relaxed gap, t<0: {1e3*gaps[1]:+.2f} meV")
    print(f"   triplet site spread, t<0: "
          f"{1e3*relaxed(T_two, -hop, value)[1]:.1f} meV")
print(f" classical relaxation energy that ends the triplet: {1e3*threshold:.1f} meV")
print("checks complete")
```

Output:

```
Infinite repulsion, levels in units of |t|
 t=+1 singlets: [-2.  1.  1.]
 t=+1 triplets: [-1. -1.  2.]
 t=+1 third-moment difference: -12.000 |t|^3
 t=-1 singlets: [-1. -1.  2.]
 t=-1 triplets: [-2.  1.  1.]
 t=-1 third-moment difference: +12.000 |t|^3
 phi=pi/2 lowest singlet: -1.7321 |t|
 phi=pi/2 lowest triplet: -1.7321 |t|
 random unequal triangles tested: 300
Example inputs
 lattice constant: 0.543 nm
 permittivities Si, SiO2, mean: 11.7, 3.9, 7.8
 triangle edge: 0.768 nm
 U: 0.600 eV   V: 0.240 eV   U-V: 0.360 eV
 |t|: 20.0 meV   (U-V)/|t|: 18.0
Rigid triangle, E_triplet - E_singlet
 t=+20 meV, infinite U: +20.00 meV
 t=+20 meV, finite U: +27.85 meV
   lowest singlet minus V: -47.85 meV
   lowest triplet minus V: -20.00 meV
   four electrons, gap: -17.90 meV
   triplet weight at 4.2 K: 0.0000
   triplet weight at 77 K: 0.0827
   triplet weight at 300 K: 0.6491
 t=-20 meV, infinite U: -20.00 meV
 t=-20 meV, finite U: -17.90 meV
   lowest singlet minus V: -22.10 meV
   lowest triplet minus V: -40.00 meV
   four electrons, gap: +27.85 meV
   triplet weight at 4.2 K: 1.0000
   triplet weight at 77 K: 0.9570
   triplet weight at 300 K: 0.7709
 thermal energy at 300 K: 25.85 meV
Neglected effects
 raising of one site that ends the triplet: 92.0 meV
 same from the third-order formula: 107.1 meV
 oxide charge distance: 2.0 nm
 site-energy spread from it: 36.7 meV
 gap with it, t=+20 meV: +19.41 meV
 gap with it, t=-20 meV: -9.78 meV
 field for phi=pi/2: 4049 T
 weak relaxation energy: 20 meV
   relaxed gap, t>0: +22.60 meV
   relaxed gap, t<0: -12.45 meV
   triplet site spread, t<0: 0.0 meV
 strong relaxation energy: 100 meV
   relaxed gap, t>0: +6.14 meV
   relaxed gap, t<0: +2.81 meV
   triplet site spread, t<0: 192.5 meV
 classical relaxation energy that ends the triplet: 52.1 meV
checks complete
```
